# How many hot electrons raise the optical-phonon occupation by one?: verification in Python

```python
"""Hot-phonon threshold density for electrons cooling by polar LO emission.

Result under test: electrons start at energy E0 = eps*omega and each emits
J = floor(eps) phonons. The occupation rise averaged over emitted phonons is
one at the density
    n* = 3 J k0^3 / (2 pi^2 sum_j D_j (S_j^2 - S_(j-1)^2)),
    D_j = 2 sqrt(e_j-1) (4 e_j-1),  e_j = eps-j,  j = 0..J-1,
    S_j = sum_(i<=j) 1/L_i,  L_j = 2 arccosh(sqrt(e_j)),  k0^2 = m*omega.
Rydberg units: hbar = 1, electron mass = 1/2, e^2 = 2, E = k^2/m,
with m the band mass in electron masses. Deposits add linearly.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

mass = 0.1
omega = 0.003
E0 = 0.0135
kappa_inf, kappa_0 = 10.0, 12.0
beta = 1 / kappa_inf - 1 / kappa_0
k0 = np.sqrt(mass * omega)
eps_main = E0 / omega

a0 = const.physical_constants["Bohr radius"][0]
ry_joule = const.physical_constants["Rydberg constant times hc in J"][0]
ry_mev = 1000 * ry_joule / const.e
per_cm3 = 1 / (100 * a0) ** 3


def cascade(eps):
    """Closed-form quantities; densities are in a0^-3."""
    J = int(np.floor(eps))
    e = eps - np.arange(J)
    L = 2 * np.arccosh(np.sqrt(e))
    D = 2 * np.sqrt(e - 1) * (4 * e - 1)
    S = np.cumsum(1 / L)
    growth = np.diff(np.concatenate(([0.0], S)) ** 2)
    n_star = 3 * J * k0**3 / (2 * np.pi**2 * np.sum(D * growth))
    n_even = k0**3 * D[0] / (6 * np.pi**2 * J)
    q_low = k0 * (np.sqrt(e) - np.sqrt(e - 1))
    q_high = k0 * (np.sqrt(e) + np.sqrt(e - 1))
    rate = omega * beta * mass * L / (k0 * np.sqrt(e))
    return dict(J=J, e=e, L=L, D=D, S=S, n_star=n_star, n_even=n_even,
                q_low=q_low, q_high=q_high, rate=rate)


def histogram_occupations(eps, bins=300, angles=1_000_000):
    """Occupation rise per unit density, from final-state angles.

    Final wavevectors lie on a sphere; each angle is weighted by 1/q^2.
    Returns phonon average, average over allowed modes, and maximum.
    """
    mu = -1 + (np.arange(angles) + 0.5) * 2 / angles
    energy = eps * omega
    deposited = np.zeros(bins)
    edges = None
    while energy > omega:
        k_start = np.sqrt(mass * energy)
        k_end = np.sqrt(mass * (energy - omega))
        q = np.sqrt(k_start**2 + k_end**2 - 2 * k_start * k_end * mu)
        if edges is None:
            edges = np.geomspace(q.min() * (1 - 1e-9),
                                 q.max() * (1 + 1e-9), bins + 1)
        weight = 1 / q**2
        counts, _ = np.histogram(q, bins=edges, weights=weight)
        deposited += counts / weight.sum()
        energy -= omega
    modes = np.diff(edges**3) / (6 * np.pi**2)
    rise = deposited / modes
    phonon_mean = np.sum(deposited * rise) / deposited.sum()
    return phonon_mean, deposited.sum() / modes.sum(), rise.max()


def golden_rule(energy, nq=1500, nc=3000, width=0.02):
    """Emission rate and fraction with q < k0, Gaussian energy delta."""
    k = np.sqrt(mass * energy)
    log_edges = np.linspace(np.log(0.1), np.log(10), nq + 1)
    q = k0 * np.exp(0.5 * (log_edges[1:] + log_edges[:-1]))
    dq = q * (log_edges[1] - log_edges[0])
    c = -1 + (np.arange(nc) + 0.5) * 2 / nc
    final = (k**2 + q[:, None]**2 - 2 * k * q[:, None] * c) / mass
    sigma = width * omega
    x = (energy - final - omega) / sigma
    delta = np.exp(-0.5 * x**2) / (sigma * np.sqrt(2 * np.pi))
    matrix_sq = 4 * np.pi * omega * beta / q**2
    angular = delta.sum(axis=1) * 2 / nc
    parts = 2 * np.pi * matrix_sq * angular * q**2 * dq / (4 * np.pi**2)
    return parts.sum(), parts[q < k0].sum() / parts.sum()


def octant_radii(limit, points):
    """Radii of a cubic wavevector lattice in one octant, and cell volume."""
    step = limit / points
    x2 = ((np.arange(points) + 0.5) * step) ** 2
    r = np.sqrt(x2[:, None, None] + x2[None, :, None] + x2[None, None, :])
    return r, step**3


main = cascade(eps_main)
n_star, n_even = main["n_star"], main["n_even"]
n_cap = k0**3 / (3 * np.pi**2)

# Allowed modes: count lattice wavevectors that permit energy conservation.
k_init = np.sqrt(mass * E0)
radii, cell = octant_radii(2.05 * k_init, 170)
allowed = (k_init - radii) ** 2 / mass <= E0 - omega
modes_count = 8 * cell * allowed.sum() / (2 * np.pi) ** 3
modes_formula = k0**3 * main["D"][0] / (6 * np.pi**2)
assert abs(modes_count / modes_formula - 1) < 3e-3

# Emission rates and median wavevector from the golden rule.
medians = []
for j in (0, main["J"] - 1):
    rate_num, below = golden_rule(main["e"][j] * omega)
    assert abs(rate_num / main["rate"][j] - 1) < 5e-3
    assert abs(below - 0.5) < 5e-3
    medians.append(below)

# Threshold densities and peak occupation from angular histograms.
profile = 2 * np.pi**2 * n_star * main["S"] / main["q_low"] ** 3
for eps in (2.5, eps_main):
    res = cascade(eps)
    phonon_mean, even_mean, peak = histogram_occupations(eps)
    assert abs(phonon_mean * res["n_star"] - 1) < 5e-3
    assert abs(even_mean * res["n_even"] - 1) < 5e-3
    peak_formula = np.max(2 * np.pi**2 * res["S"] / res["q_low"] ** 3)
    # Bins average over a steep edge, hence the wider tolerance.
    assert abs(peak / peak_formula - 1) < 0.06
phonon_mean_main = phonon_mean * n_star

# Pauli bound: the largest energy release fills all states below E0.
radii, cell = octant_radii(k_init, 150)
release = np.clip(E0 - radii**2 / mass, 0, None).sum()
bound_count = 2 * 8 * cell * release / (2 * np.pi) ** 3 / omega
bound_formula = 0.4 * eps_main**2.5 * n_cap
assert abs(bound_count / bound_formula - 1) < 3e-3
max_even_rise = bound_formula / modes_formula
assert max_even_rise < 1
assert n_star / n_cap < 0.5
eps_cross = brentq(
    lambda x: 0.4 * x**2.5 - np.sqrt(x - 1) * (4 * x - 1), 3, 30)

# Plasmon energy in Rydberg units against an SI evaluation.
plasmon = np.sqrt(16 * np.pi * n_star / (mass * kappa_inf))
plasmon_si = const.hbar * np.sqrt(
    n_star / a0**3 * const.e**2
    / (const.epsilon_0 * kappa_inf * mass * const.m_e)) / ry_joule
assert abs(plasmon / plasmon_si - 1) < 1e-6
assert plasmon < omega

time_unit_ps = const.hbar / ry_joule * 1e12
cascade_ps = np.sum(1 / main["rate"]) * time_unit_ps
G = main["J"] * n_star
q_eff = (6 * np.pi**2 * G) ** (1 / 3)

print(f"band mass: {mass:.2f} electron masses")
print(f"LO phonon energy: {omega:.4f} Ry = {omega * ry_mev:.1f} meV")
print(f"initial electron energy: {E0:.4f} Ry = {E0 * ry_mev:.1f} meV")
print(f"dielectric constants (high, low frequency): "
      f"{kappa_inf:.0f}, {kappa_0:.0f}")
print(f"beta = 1/kappa_inf - 1/kappa_0: {beta:.5f}")
print(f"eps = E0/omega: {eps_main:.2f}; phonons per electron: {main['J']}")
print(f"emitted energy per electron: {main['J'] * omega:.4f} Ry")
print(f"k0: {k0:.5f} 1/a0; k0^3: {k0**3:.4e} a0^-3")
print("step: e_j, q_low (1/a0), q_high (1/a0), L_j, D_j, S_j")
for j in range(main["J"]):
    print(f"  {j}: {main['e'][j]:.1f}, {main['q_low'][j]:.5f}, "
          f"{main['q_high'][j]:.5f}, {main['L'][j]:.4f}, "
          f"{main['D'][j]:.3f}, {main['S'][j]:.4f}")
growth = np.diff(np.concatenate(([0.0], main["S"])) ** 2)
print(f"sum of D_j (S_j^2 - S_(j-1)^2): {np.sum(main['D'] * growth):.3f}")
print(f"allowed mode density, formula: {modes_formula:.4e} a0^-3")
print(f"allowed mode density, lattice count: {modes_count:.4e} a0^-3")
print(f"fraction of phonons with q < k0 (first, last step): "
      f"{medians[0]:.4f}, {medians[1]:.4f}")
print(f"threshold n*: {n_star:.3e} a0^-3 = {n_star * per_cm3:.2e} cm^-3")
print(f"even-spreading density: {n_even:.3e} a0^-3 = "
      f"{n_even * per_cm3:.2e} cm^-3")
print(f"ratio of even-spreading density to n*: {n_even / n_star:.1f}")
print(f"participation mode density G: {G:.3e} a0^-3")
print(f"radius of sphere holding G modes: {q_eff:.5f} 1/a0")
print(f"phonon-averaged rise at n*, histogram: {phonon_mean_main:.4f}")
print(f"rise averaged over allowed modes at n*: {n_star / n_even:.4f}")
print("rise at n* just inside each lower shell edge: "
      + ", ".join(f"{x:.2f}" for x in profile))
print(f"electron capacity below omega, n_c: {n_cap:.3e} a0^-3")
print(f"filling n*/n_c: {n_star / n_cap:.3f}; "
      f"n_even/n_c: {n_even / n_cap:.2f}")
print(f"Pauli bound on emitted phonons, formula: {bound_formula:.3e} a0^-3")
print(f"Pauli bound on emitted phonons, lattice: {bound_count:.3e} a0^-3")
print(f"largest possible even rise: {max_even_rise:.3f}")
print(f"eps above which the bound allows an even rise of one: "
      f"{eps_cross:.2f}")
print("mean emission times by step: " + ", ".join(
    f"{time_unit_ps / r:.3f}" for r in main["rate"]) + " ps")
print(f"mean cascade time: {cascade_ps:.2f} ps")
print(f"plasmon energy at n*: {plasmon:.5f} Ry; "
      f"ratio to omega: {plasmon / omega:.2f}")
print("eps, n* (cm^-3), n*/n_c, n_even/n*")
for eps in (1.5, 2.5, 3.5, 4.5, 5.5, 6.5):
    r = cascade(eps)
    print(f"  {eps:.1f}, {r['n_star'] * per_cm3:.2e}, "
          f"{r['n_star'] / n_cap:.3f}, {r['n_even'] / r['n_star']:.1f}")
print("all tests passed")
```

Running it gives:

```
band mass: 0.10 electron masses
LO phonon energy: 0.0030 Ry = 40.8 meV
initial electron energy: 0.0135 Ry = 183.7 meV
dielectric constants (high, low frequency): 10, 12
beta = 1/kappa_inf - 1/kappa_0: 0.01667
eps = E0/omega: 4.50; phonons per electron: 4
emitted energy per electron: 0.0120 Ry
k0: 0.01732 1/a0; k0^3: 5.1962e-06 a0^-3
step: e_j, q_low (1/a0), q_high (1/a0), L_j, D_j, S_j
  0: 4.5, 0.00434, 0.06915, 2.7687, 63.608, 0.3612
  1: 3.5, 0.00502, 0.05979, 2.4779, 41.110, 0.7648
  2: 2.5, 0.00617, 0.04860, 2.0634, 22.045, 1.2494
  3: 1.5, 0.00897, 0.03346, 1.3170, 7.071, 2.0087
sum of D_j (S_j^2 - S_(j-1)^2): 65.990
allowed mode density, formula: 5.5814e-06 a0^-3
allowed mode density, lattice count: 5.5817e-06 a0^-3
fraction of phonons with q < k0 (first, last step): 0.5000, 0.5001
threshold n*: 4.787e-08 a0^-3 = 3.23e+17 cm^-3
even-spreading density: 1.395e-06 a0^-3 = 9.42e+18 cm^-3
ratio of even-spreading density to n*: 29.1
participation mode density G: 1.915e-07 a0^-3
radius of sphere holding G modes: 0.02247 1/a0
phonon-averaged rise at n*, histogram: 0.9987
rise averaged over allowed modes at n*: 0.0343
rise at n* just inside each lower shell edge: 4.18, 5.72, 5.02, 2.63
electron capacity below omega, n_c: 1.755e-07 a0^-3
filling n*/n_c: 0.273; n_even/n_c: 7.95
Pauli bound on emitted phonons, formula: 3.015e-06 a0^-3
Pauli bound on emitted phonons, lattice: 3.015e-06 a0^-3
largest possible even rise: 0.540
eps above which the bound allows an even rise of one: 9.18
mean emission times by step: 0.128, 0.127, 0.128, 0.156 ps
mean cascade time: 0.54 ps
plasmon energy at n*: 0.00155 Ry; ratio to omega: 0.52
eps, n* (cm^-3), n*/n_c, n_even/n*
  1.5, 1.31e+18, 1.104, 3.2
  2.5, 7.37e+17, 0.622, 8.9
  3.5, 4.69e+17, 0.396, 17.3
  4.5, 3.23e+17, 0.273, 29.1
  5.5, 2.36e+17, 0.199, 44.8
  6.5, 1.79e+17, 0.151, 64.6
all tests passed
```
